**Linearized PAW one-centre energies and ultrasoft strengths for Al**

The program shows that the derivative of the PAW one-centre energy difference $\Delta E=E^1-\tilde E^1$ at the reference occupancies is the unscreened ultrasoft strength $D^0_{ij}=B_{ij}+\varepsilon_jq_{ij}-\int\hat Q_{ij}\tilde v_{\rm eff}$. Here $B_{ij}=\langle\tilde\phi_i|\chi_j\rangle$, $q_{ij}$ is the norm deficit of the pseudo waves, $\hat Q_{ij}$ is the smooth compensation charge and $\tilde v_{\rm eff}$ is the smooth screened potential. The system is a spherical, non-relativistic Al atom with Dirac exchange only. The program asserts that numerical derivatives of $\Delta E$ agree with the ultrasoft formula, and the largest difference printed is about $10^{-10}$ Ha. It also asserts that the resulting generalized eigenproblem has the all-electron 3s and 3p energies among its eigenvalues. For the quadratic term it asserts that the remainder scales as the cube of the occupancy change, and that the kernels give the first-order change of the strengths. Moving one electron from the 3s to the 3p partial wave gives a neglected quadratic energy of −0.313 mHa, against −0.324 mHa for everything beyond the linear term.

## Program and output

```python
"""Result under test: the PAW one-centre energy difference
    dE(rho) = E1(rho) - E1_pseudo(rho)
has, at the reference atomic occupancies, the derivative
    D0_ij = B_ij + eps_j q_ij - integral Qhat_ij vt_eff,
the unscreened ultrasoft strength. The first neglected term is
    1/2 sum drho_ij drho_kl (K_ijkl - Kt_ijkl),  K = Coulomb + exchange kernel.
Symbols: u, ut = r times all-electron / pseudo partial wave; q = norm deficit;
Qhat = q g(r), a smooth compensation charge; B_ij = <ut_i|chi_j>;
vt_eff = smooth screened local potential; rho[l,i,j] = occupancies summed over m.
System: Al atom, non-relativistic, spherical, Dirac exchange only, atomic units.
Radial charges s(r) = 4 pi r^2 n(r). Method: Gauss-Lobatto spectral elements.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh, eigvals
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Z = 13
ORDER = 14
EDGES = np.array([0, .1, .3, .6, .9, 1.2, 1.6, 2.0, 2.8, 4, 6, 9, 14, 21, 30.])
CORE_EL, SPHERE_EL = 5, 7          # elements inside the core and sphere radii
SECOND_ENERGY = 0.3                # energy of the second partial waves, Ha

# ---- spectral-element grid (the node r = 0 is removed, since u(0) = 0)
c = np.zeros(ORDER + 1)
c[-1] = 1
x = np.concatenate(([-1.], np.sort(leg.legroots(leg.legder(c)).real), [1.]))
P = leg.legval(x, c)
wx = 2 / (ORDER * (ORDER + 1) * P**2)
diff = P[:, None] / P[None, :] / (x[:, None] - x[None, :] + np.eye(ORDER + 1))
np.fill_diagonal(diff, 0)
diff[0, 0] = -ORDER * (ORDER + 1) / 4
diff[-1, -1] = ORDER * (ORDER + 1) / 4


def assemble(n_el):
    size = n_el * ORDER + 1
    stiff, weight, radius = np.zeros((size, size)), np.zeros(size), np.zeros(size)
    for e in range(n_el):
        h = EDGES[e + 1] - EDGES[e]
        part = slice(e * ORDER, (e + 1) * ORDER + 1)
        stiff[part, part] += 2 / h * diff.T @ (wx[:, None] * diff)
        weight[part] += h / 2 * wx
        radius[part] = EDGES[e] + h / 2 * (x + 1)
    return stiff[1:, 1:], weight[1:], radius[1:]


K, w, r = assemble(len(EDGES) - 1)
Ks, ws, rs = assemble(SPHERE_EL)
ns, rc = len(rs), rs[-1]
area, area_s = 4 * np.pi * r**2, 4 * np.pi * rs**2


def hartree(s, stiff, weight, radius):
    """Potential of the radial charge s, with no charge outside the grid."""
    total = weight @ s
    rhs = weight * s / radius
    U = np.empty_like(s)
    U[-1] = total
    U[:-1] = np.linalg.solve(stiff[:-1, :-1], rhs[:-1] - stiff[:-1, -1] * total)
    return U / radius


def ex(n):
    return -0.75 * (3 / np.pi)**(1 / 3) * n**(4 / 3)


def vx(n):
    return -(3 * n / np.pi)**(1 / 3)


def fx(n):
    return -(3 / np.pi)**(1 / 3) / 3 * n**(-2 / 3)


# ---- self-consistent all-electron atom
OCC = {0: [2, 2, 2], 1: [6, 1]}


def solve_atom(v):
    core, val = np.zeros_like(r), np.zeros_like(r)
    energies, orbitals = {}, {}
    root = np.sqrt(w[:-1])
    for l, occ in OCC.items():
        H = K[:-1, :-1] / 2 + np.diag((w * (v + l * (l + 1) / (2 * r**2)))[:-1])
        e, y = eigh(H / np.outer(root, root), subset_by_index=[0, len(occ) - 1])
        u = np.vstack((y / root[:, None], np.zeros(len(occ))))
        for k, f in enumerate(occ):
            if k == len(occ) - 1:
                val += f * u[:, k]**2
            else:
                core += f * u[:, k]**2
        energies[l], orbitals[l] = e, u
    return core, val, energies, orbitals


v = -(1 + (Z - 1) * np.exp(-r / 0.6)) / r
for iteration in range(200):
    s_core, s_val, energies, orbitals = solve_atom(v)
    s_all = s_core + s_val
    v_new = -Z / r + hartree(s_all, K, w, r) + vx(s_all / area)
    scf_error = np.max(np.abs(r * (v_new - v)))
    if scf_error < 1e-9:
        break
    v = v + 0.3 * (v_new - v)
assert scf_error < 1e-7
band = sum(f * energies[l][k] for l in OCC for k, f in enumerate(OCC[l]))
kinetic_total = band - w @ (s_all * v)
energy_total = (kinetic_total - w @ (Z * s_all / r)
                + 0.5 * w @ (s_all * hartree(s_all, K, w, r))
                + w @ (area * ex(s_all / area)))
assert abs(energy_total / kinetic_total + 1) < 1e-6      # virial theorem


# ---- smooth continuation r^p (a + b r^2 + c r^4) inside an element edge
def continuation(f, n_el, power):
    m = n_el * ORDER
    h = EDGES[n_el] - EDGES[n_el - 1]
    local = f[m - ORDER - 1:m]
    d1 = 2 / h * diff @ local
    d2 = 2 / h * diff @ d1
    R = EDGES[n_el]
    p = power + np.array([0., 2., 4.])
    A = np.array([R**p, p * R**(p - 1), p * (p - 1) * R**(p - 2)])
    a = np.linalg.solve(A, [local[-1], d1[-1], d2[-1]])
    inner = r[:m]
    value = sum(a[k] * inner**p[k] for k in range(3))
    second = sum(a[k] * p[k] * (p[k] - 1) * inner**(p[k] - 2) for k in range(3))
    return value, second


vt = v.copy()
vt[:ns] = continuation(v, SPHERE_EL, 0)[0]
n_core_soft = s_core / area
core_nodes = CORE_EL * ORDER
n_core_soft[:core_nodes] = continuation(s_core / area, CORE_EL, 0)[0]
s_core_soft = area * n_core_soft

# ---- two partial waves per channel
U, UT, CHI = np.zeros((2, 2, ns)), np.zeros((2, 2, ns)), np.zeros((2, 2, ns))
eps = np.zeros((2, 2))
for l in (0, 1):
    cent = l * (l + 1) / (2 * rs**2)
    eps[l] = energies[l][-1], SECOND_ENERGY
    U[l, 0] = orbitals[l][:ns, -1]
    A = Ks / 2 + np.diag(ws * (v[:ns] + cent - SECOND_ENERGY))
    wave = np.ones(ns)
    wave[:-1] = np.linalg.solve(A[:-1, :-1], -A[:-1, -1])
    U[l, 1] = wave / np.sqrt(ws @ wave**2)
    for i in (0, 1):
        UT[l, i], second = continuation(U[l, i], SPHERE_EL, l + 1)
        CHI[l, i] = (eps[l, i] - cent - vt[:ns]) * UT[l, i] + second / 2

g = rs**2 * (1 - (rs / rc)**2)**2
g /= ws @ g
pair_ae = np.einsum("lir,ljr->lijr", U, U)
pair_soft = np.einsum("lir,ljr->lijr", UT, UT)
q = (pair_ae - pair_soft) @ ws
pair_ps = pair_soft + q[..., None] * g


def kinetic_matrix(F):
    T = np.einsum("lir,rt,ljt->lij", F, Ks, F) / 2
    T[1] += np.einsum("ir,r,jr->ij", F[1], ws / rs**2, F[1])
    return T


kin_ae, kin_ps = kinetic_matrix(U), kinetic_matrix(UT)
rho_ref = np.zeros((2, 2, 2))
rho_ref[0, 0, 0], rho_ref[1, 0, 0] = 2, 1

# ---- ionic potentials: unscreen with the full reference atom
s_val_ps = s_val.copy()
s_val_ps[:ns] = np.einsum("lij,lijr->r", rho_ref, pair_ps)
total_ps = s_val_ps + s_core_soft
assert np.min(total_ps[:ns] / area_s) > 0
v_ion_ae = (-Z / r + hartree(s_core, K, w, r))[:ns]
v_ion_ps = (vt - hartree(s_val_ps, K, w, r) - vx(total_ps / area))[:ns]
core_ae, core_ps = s_core[:ns], s_core_soft[:ns]


def sphere_energy(rho, pair, kin, core, v_ion):
    s = np.einsum("lij,lijr->r", rho, pair)
    n = (s + core) / area_s
    assert n.min() > 0
    return (np.sum(rho * kin) + ws @ (v_ion * s)
            + 0.5 * ws @ (s * hartree(s, Ks, ws, rs)) + ws @ (area_s * ex(n)))


def dE(rho):
    return (sphere_energy(rho, pair_ae, kin_ae, core_ae, v_ion_ae)
            - sphere_energy(rho, pair_ps, kin_ps, core_ps, v_ion_ps))


def strengths(rho, h=5e-3):
    """Numerical derivative of the one-centre energy difference."""
    D = np.zeros((2, 2, 2))
    for index in np.ndindex(2, 2, 2):
        e = np.zeros((2, 2, 2))
        e[index] = h
        D[index] = (8 * (dE(rho + e) - dE(rho - e))
                    - dE(rho + 2 * e) + dE(rho - 2 * e)) / (12 * h)
    return D


# ---- linear term against the ultrasoft construction
D0 = strengths(rho_ref)
B = np.einsum("lir,r,ljr->lij", UT, ws, CHI)
D_screened = B + eps[:, None, :] * q
screening = q * (ws @ (g * vt[:ns]))
D0_ultrasoft = D_screened - screening
linear_error = np.max(np.abs(D0 - D0_ultrasoft))
assert linear_error < 1e-6
assert np.max(np.abs(D_screened - D_screened.transpose(0, 2, 1))) < 1e-6

# charge outside the sphere gives one and the same constant inside
out_ae = hartree(s_val, K, w, r)[:ns] - hartree(s_val[:ns], Ks, ws, rs)
out_ps = hartree(s_val_ps, K, w, r)[:ns] - hartree(s_val_ps[:ns], Ks, ws, rs)
v_out = out_ae[-1]
assert max(np.max(np.abs(out_ae - v_out)), np.max(np.abs(out_ps - v_out))) < 1e-6

# ---- the derived strengths must return the all-electron eigenvalues
eig_us = []
root = np.sqrt(w[:-1])
for l in (0, 1):
    H = K / 2 + np.diag(w * (vt + l * (l + 1) / (2 * r**2)))
    b = np.zeros((len(r), 2))
    b[:ns] = ws[:, None] * (CHI[l].T @ np.linalg.inv(B[l]))
    H = H + b @ (D0[l] + screening[l]) @ b.T
    S = np.diag(w) + b @ q[l] @ b.T
    scale = np.outer(root, root)
    spectrum = eigvals(np.linalg.solve(S[:-1, :-1] / scale, H[:-1, :-1] / scale))
    nearest = spectrum[np.argmin(np.abs(spectrum - eps[l, 0]))]
    assert abs(nearest - eps[l, 0]) < 1e-6
    eig_us.append(nearest.real)


# ---- quadratic term
def response(delta, pair, core):
    """Hartree and exchange potentials linear in the occupancy change."""
    ds = np.einsum("lij,lijr->r", delta, pair)
    n = (np.einsum("lij,lijr->r", rho_ref, pair) + core) / area_s
    return ds, hartree(ds, Ks, ws, rs), fx(n) * ds / area_s


def quadratic(delta, pair, core):
    ds, vh, vxc = response(delta, pair, core)
    return np.array([ws @ (ds * vh), ws @ (ds * vxc)]) / 2


promotion = np.zeros((2, 2, 2))
promotion[0, 0, 0], promotion[1, 0, 0] = -1, 1
mixed = np.array([[[-.5, .2], [.2, .1]], [[.4, -.1], [-.1, .1]]])
E_ref = dE(rho_ref)
ratios = []
for delta in (promotion, mixed):
    second = np.sum(quadratic(delta, pair_ae, core_ae)
                    - quadratic(delta, pair_ps, core_ps))
    slope = np.sum(delta * D0)
    rest = [dE(rho_ref + t * delta) - E_ref - t * slope - t**2 * second
            for t in (0.04, 0.02)]
    ratios.append(rest[0] / rest[1])
    assert abs(ratios[-1] - 8) < 0.8                     # cubic remainder

quad_ae = quadratic(promotion, pair_ae, core_ae)
quad_ps = quadratic(promotion, pair_ps, core_ps)
quad = quad_ae - quad_ps
slope = np.sum(promotion * D0)

# first-order change of the strengths, neglected by the ultrasoft method
_, vh_a, vx_a = response(promotion, pair_ae, core_ae)
_, vh_p, vx_p = response(promotion, pair_ps, core_ps)
D_change = pair_ae @ (ws * (vh_a + vx_a)) - pair_ps @ (ws * (vh_p + vx_p))
t = 0.01
D_change_num = (strengths(rho_ref + t * promotion)
                - strengths(rho_ref - t * promotion)) / (2 * t)
assert np.max(np.abs(D_change - D_change_num)) < 1e-5

# true augmentation charge, soft core: only exchange curvature survives
quad_true_q = quad_ae[1] - quadratic(promotion, pair_ae, core_ps)[1]
t = 0.05


def dE_true_q(rho):
    return (sphere_energy(rho, pair_ae, kin_ae, core_ae, v_ion_ae)
            - sphere_energy(rho, pair_ae, kin_ps, core_ps, v_ion_ps))


curvature = (dE_true_q(rho_ref + t * promotion) + dE_true_q(rho_ref - t * promotion)
             - 2 * dE_true_q(rho_ref)) / (2 * t**2)
assert abs(curvature - quad_true_q) < 1e-2 * abs(quad_true_q) + 1e-9

# ---- printed values
print(f"Al atom: Z = {Z}, box radius = {r[-1]:.1f} bohr")
print(f"sphere radius = {rc:.2f} bohr, core radius = {EDGES[CORE_EL]:.2f} bohr")
print(f"total energy = {energy_total:.5f} Ha")
print(f"kinetic energy = {kinetic_total:.5f} Ha")
print(f"second partial-wave energy = {SECOND_ENERGY:.2f} Ha")
print(f"outside-charge constant v_out = {v_out:.6f} Ha")
for l, name in enumerate("sp"):
    print(f"3{name}: all-electron eigenvalue = {eps[l, 0]:.6f} Ha")
    print(f"3{name}: ultrasoft eigenvalue = {eig_us[l]:.6f} Ha")
    for i, j in ((0, 0), (0, 1), (1, 1)):
        tag = f"{name}{i + 1}{j + 1}"
        print(f"{tag}: q = {q[l, i, j]:.6f}, screened D = {D_screened[l, i, j]:.6f} Ha")
        print(f"{tag}: integral Qhat vt = {screening[l, i, j]:.6f} Ha")
        print(f"{tag}: D0 derivative = {D0[l, i, j]:.6f} Ha, "
              f"ultrasoft = {D0_ultrasoft[l, i, j]:.6f} Ha")
print(f"largest difference in D0 = {linear_error:.1e} Ha")
print(f"dE at reference = {E_ref:.6f} Ha")
print(f"constant C = {E_ref - np.sum(rho_ref * D0):.6f} Ha")
print(f"3s to 3p, linear coefficient = {slope:.6f} Ha")
print(f"quadratic Hartree: AE = {quad_ae[0]:.6f}, pseudo = {quad_ps[0]:.6f} Ha")
print(f"quadratic exchange: AE = {quad_ae[1]:.6f}, pseudo = {quad_ps[1]:.6f} Ha")
print(f"quadratic difference: Hartree = {quad[0]:.6f}, exchange = {quad[1]:.6f} Ha")
print(f"quadratic total = {quad.sum():.6f} Ha = {quad.sum() * HARTREE_EV:.4f} eV")
for t in (1.0, 0.5, 0.25):
    change = dE(rho_ref + t * promotion) - E_ref
    print(f"lambda = {t:.2f}: exact change = {change:.7f} Ha")
    print(f"  beyond linear = {change - t * slope:.7f} Ha, "
          f"quadratic = {t**2 * quad.sum():.7f} Ha")
print(f"remainder ratios on halving: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"dD0/dlambda: s11 = {D_change[0, 0, 0]:.6f}, p11 = {D_change[1, 0, 0]:.6f} Ha")
print(f"true Q, soft core: quadratic = {quad_true_q:.7f} Ha")
print(f"  same from energy curvature = {curvature:.7f} Ha")
print("all assertions hold")
```

Running it gives:

```
Al atom: Z = 13, box radius = 30.0 bohr
sphere radius = 2.00 bohr, core radius = 1.20 bohr
total energy = -240.34686 Ha
kinetic energy = 240.34686 Ha
second partial-wave energy = 0.30 Ha
outside-charge constant v_out = 0.722943 Ha
3s: all-electron eigenvalue = -0.251340 Ha
3s: ultrasoft eigenvalue = -0.251340 Ha
s11: q = -0.080038, screened D = 0.254806 Ha
s11: integral Qhat vt = 0.111597 Ha
s11: D0 derivative = 0.143209 Ha, ultrasoft = 0.143209 Ha
s12: q = -0.193539, screened D = 0.542752 Ha
s12: integral Qhat vt = 0.269851 Ha
s12: D0 derivative = 0.272901 Ha, ultrasoft = 0.272901 Ha
s22: q = -0.463711, screened D = 1.137270 Ha
s22: integral Qhat vt = 0.646549 Ha
s22: D0 derivative = 0.490721 Ha, ultrasoft = 0.490721 Ha
3p: all-electron eigenvalue = -0.071776 Ha
3p: ultrasoft eigenvalue = -0.071776 Ha
p11: q = -0.000178, screened D = 0.036184 Ha
p11: integral Qhat vt = 0.000248 Ha
p11: D0 derivative = 0.035936 Ha, ultrasoft = 0.035936 Ha
p12: q = -0.003510, screened D = 0.104442 Ha
p12: integral Qhat vt = 0.004894 Ha
p12: D0 derivative = 0.099547 Ha, ultrasoft = 0.099547 Ha
p22: q = -0.017637, screened D = 0.301487 Ha
p22: integral Qhat vt = 0.024591 Ha
p22: D0 derivative = 0.276896 Ha, ultrasoft = 0.276896 Ha
largest difference in D0 = 9.5e-11 Ha
dE at reference = -14.032235 Ha
constant C = -14.354590 Ha
3s to 3p, linear coefficient = -0.107273 Ha
quadratic Hartree: AE = 0.009599, pseudo = 0.009754 Ha
quadratic exchange: AE = -0.001351, pseudo = -0.001193 Ha
quadratic difference: Hartree = -0.000156, exchange = -0.000158 Ha
quadratic total = -0.000313 Ha = -0.0085 eV
lambda = 1.00: exact change = -0.1075970 Ha
  beyond linear = -0.0003238 Ha, quadratic = -0.0003135 Ha
lambda = 0.50: exact change = -0.0537162 Ha
  beyond linear = -0.0000796 Ha, quadratic = -0.0000784 Ha
lambda = 0.25: exact change = -0.0268380 Ha
  beyond linear = -0.0000197 Ha, quadratic = -0.0000196 Ha
remainder ratios on halving: 8.015, 7.980
dD0/dlambda: s11 = 0.000523, p11 = -0.000104 Ha
true Q, soft core: quadratic = 0.0001210 Ha
  same from energy curvature = 0.0001210 Ha
all assertions hold
```
